# The hyperfine constant of a Dirac $1s$ electron, part 2

One electron is bound to an infinitely heavy point charge $Z$ with a point magnetic dipole $\boldsymbol\mu=g_I\mu_N\mathbf I$. We seek its $1s_{1/2}$ hyperfine constant $A$ to first order in $\boldsymbol\mu$, without radiative corrections. Hartree atomic units are used, with $c=1/\alpha$, $\mu_N=1/(2m_p)$, $a=Z\alpha$ and $\gamma=\sqrt{1-a^2}$. With $\mathbf n=\mathbf r/r$ and $\boldsymbol\alpha$ the Dirac matrices, the dipole adds

$$H'=\alpha\,\boldsymbol\mu\cdot\frac{\mathbf n\times\boldsymbol\alpha}{r^2}.\tag{1}$$

The large and small radial functions $g=P/r$ and $f=Q/r$, in a potential $V$ with $\varepsilon=E-c^2$, obey

$$P'-\frac Pr=\frac{\varepsilon-V+2c^2}{c}\,Q,\qquad Q'+\frac Qr=-\frac{\varepsilon-V}{c}\,P.\tag{3}$$

For $V=-Z/r$, part (b) found the powers $r^{\pm\gamma}$ and excluded $-\gamma$ for $\gamma>\tfrac12$ as not square integrable at the origin. The ground state has $\varepsilon=-c^2(1-\gamma)$, constant ratio $\rho=Q/P=-a/(1+\gamma)$, and

$$P=N\sqrt{1+\gamma}\;r^\gamma e^{-Zr},\qquad Q=-N\sqrt{1-\gamma}\;r^\gamma e^{-Zr}.\tag{4}$$

$$N^2=\frac{(2Z)^{2\gamma+1}}{2\,\Gamma(2\gamma+1)}.\tag{5}$$

The angular integration gives the coefficient $-\tfrac43$. With $R=\int_0^\infty PQ\,r^{-2}dr$,

$$H'\to A\,\mathbf I\cdot\mathbf j,\qquad A=-\frac83\,\alpha\,g_I\mu_N\,R.\tag{7}$$

At leading order in $\alpha$, $g$ is the Schrödinger function $2Z^{3/2}e^{-Zr}$, $|\psi(0)|^2=Z^3/\pi$, and $R$ and $A$ become

$$R_{\rm nr}=\frac1{2c}\int_0^\infty gg'\,dr=\frac1{4c}\left[g^2\right]_0^\infty=-\frac{g(0)^2}{4c}=-Z^3\alpha,\tag{8}$$

$$A_F=\frac83\,\alpha^2Z^3g_I\mu_N=\frac{8\pi}3\,\alpha^2g_I\mu_N|\psi(0)|^2.\tag{9}$$

The exact integrand of $R$ is $-N^2a\,r^{2\gamma-2}e^{-2Zr}$, which gives the enhancement factor

$$B=\frac A{A_F}=\frac1{\gamma(2\gamma-1)},\qquad\gamma>\tfrac12.\tag{10}$$

Still to be done are the rest of part (e), namely the range of $Z$ and the expansion of $B$ to order $a^4$, and part (f), the values of $B$, $A_F/g_I$ and $A/g_I$ for $Z=6$, $50$ and $80$.

**Range of existence.** The condition $\gamma>\tfrac12$ means $a^2<\tfrac34$, or $Z<(\sqrt3/2)/\alpha=118.68$. The function (4) remains a normalizable solution up to $a=1$, but between the two limits its hyperfine integral diverges, and (10) then gives a negative number with no meaning. The behaviour is visible in the contributions of successive decades. At small $r$ the exponential is one, and

$$\frac{\int_{\eta/10}^{\eta}r^{2\gamma-2}dr}{\int_\eta^{10\eta}r^{2\gamma-2}dr}=10^{\,1-2\gamma},$$

as the substitution $r\to r/10$ in the numerator shows. Quadrature over the decades of $Zr$ between $10^{-8}$ and $10^{-6}$ gives $0.6416$ for $Z=110$ and $1.5149$ for $Z=125$. The decades form a geometric series that converges in the first case and diverges in the second.

**Expansion.** Since $\gamma^2=1-a^2$, the denominator is $2\gamma^2-\gamma=2-2a^2-\gamma$. With $\gamma=1-\tfrac12a^2-\tfrac18a^4-\dots$ it equals $1-u$, where $u=\tfrac32a^2-\tfrac18a^4+\dots$. Then $B=1+u+u^2+\dots$, and the $a^4$ coefficient is $-\tfrac18+\tfrac94=\tfrac{17}8$:

$$B=1+\tfrac32a^2+\tfrac{17}8a^4+O(a^6).\tag{11}$$

Every truncation lies below $B$. The function $h=1-\gamma$ has only positive coefficients in $a^2$, and $B=(1-h)^{-1}(1-2h)^{-1}$ is a product of two geometric series in $h$. The singularity nearest to the origin is the pole at $a^2=\tfrac34$, which is the radius of convergence in $a^2$.

### (f) Numbers

The constants are $1/\alpha=137.035999$, $\mu_N=2.723085\times10^{-4}$ and $1\text{ hartree}=27.21139$ eV.

For $Z=6$: $a=0.043784$, $a^2=0.001917$, $\gamma=0.999041$, $2\gamma-1=0.998082$. The product is $0.999041\times0.998082=0.997125$ and $B=1.002883$.

For $Z=50$: $a=0.364868$, $a^2=0.133128$, $\gamma=0.931059$, $2\gamma-1=0.862119$. The product is $0.802684$ and $B=1.245821$.

For $Z=80$: $a=0.583788$, $a^2=0.340809$, $\gamma=\sqrt{0.659191}=0.811906$, $2\gamma-1=0.623812$. The product is $0.506477$ and $B=1.974425$.

These six-digit values are properties of the point-nucleus model, and a shooting solution of equations (3) that makes no use of $\gamma$ reproduces all three. Variation 1 shows how few of the digits survive for a nucleus of finite size.

| $Z$ | $B$ | series to $a^2$ | series to $a^4$ |
|---|---|---|---|
| 6 | 1.002883 | 1.002876 | 1.002883 |
| 50 | 1.245821 | 1.199693 | 1.237354 |
| 80 | 1.974425 | 1.511213 | 1.758033 |

At $Z=50$ the series to $a^4$ falls short by $0.0085$, which is $0.7\,\%$ of $B$. At $Z=80$ it falls short by $0.216$, which is $11\,\%$ of $B$ and $22\,\%$ of $B-1$. The slow convergence follows from the pole: at high order successive terms shrink by the factor $a^2/(3/4)$, about $0.45$ for $Z=80$.

For $Z=80$ the Fermi value is

$$\frac{A_F}{g_I}=\frac83\cdot\frac{80^3\times2.723085\times10^{-4}}{137.036^2}=1.97984\times10^{-2}\ \text{hartree},$$

and multiplication by $B$ gives $A/g_I=3.90905\times10^{-2}$ hartree $=1.0637$ eV. The same number follows from (7) with $R=-7376.93$ bohr$^{-2}$, against $R_{\rm nr}=-3736.24$ bohr$^{-2}$.

| $Z$ | $A_F/g_I$ (hartree) | $A/g_I$ (hartree) | $A/g_I$ (eV) |
|---|---|---|---|
| 6 | $8.352\times10^{-6}$ | $8.377\times10^{-6}$ | $2.279\times10^{-4}$ |
| 50 | $4.834\times10^{-3}$ | $6.022\times10^{-3}$ | $0.1639$ |
| 80 | $1.980\times10^{-2}$ | $3.909\times10^{-2}$ | $1.064$ |

The binding energies $\varepsilon=-c^2(1-\gamma)$ are $-18.0086$, $-1294.63$ and $-3532.19$ hartree, and $A/(g_I|\varepsilon|)$ is $4.65\times10^{-7}$, $4.65\times10^{-6}$ and $1.11\times10^{-5}$. The perturbation is small on the scale of the electronic level spacing for $g_I$ of order one. One reservation applies to the point dipole. The operator (1) grows as $\alpha g_I\mu_N/r^2$ and overtakes the Coulomb term $Z/r$ for $Zr<\alpha g_I\mu_N\approx2\times10^{-6}g_I$. This is far inside the nuclear radii used below, where the point model has already failed, so the model is meant at first order only.

Hydrogen checks the prefactor. With $g_I=g_p=5.585695$, equation (9) gives $A_F=1421.16$ MHz, and $B=1.0000799$ raises it to $1421.27$ MHz. This agrees with the rough measured size of $1.4$ GHz. Finer digits are not to be compared with measurement, since nuclear recoil and the anomalous electron moment are absent from the model.

The operator (1) is also the one through which a nuclear moment couples to the electrons in relativistic NMR theory. Close to the nucleus the $1/r$ terms of (3) dominate for every $s_{1/2}$ orbital, so valence orbitals share the power $r^\gamma$ and the ratio $\rho$, and their hyperfine integrals have the same condition $\gamma>\tfrac12$. Their normalization and outer shape differ, so (10) is not their enhancement factor; nothing about valence orbitals is computed here.

The numerical check tests the spinor against the three-dimensional Dirac equation, the angular factor by quadrature, and $B$ by shooting and by direct quadrature.

## Variation 1: a nucleus of finite size

*Spread the charge uniformly over a sphere of radius $R_N$ and keep the dipole a point. Find how the change of $B$ scales with $R_N$ for $ZR_N\ll1$, and find its coefficient at leading order in $a$.*

Let $x=Zr$, $X=ZR_N$, $e=\varepsilon/Z^2$ and $V=-Z^2u(x)$, with $u=1/x$ outside and $u=(3-x^2/X^2)/(2X)$ inside. Dividing (3) by $Z$,

$$\frac{dP}{dx}-\frac Px=\left[a(e+u)+\frac2a\right]Q,\qquad\frac{dQ}{dx}+\frac Qx=-a(e+u)P .$$

With $\int(P^2+Q^2)dx=1$, equations (7) and (8) give $B=-a^{-1}\int PQ\,x^{-2}dx$.

Change to $y=x/X$ and $u=U(y)/X$. The terms with $e$ and $2/a$ acquire a factor $X$. Since $Q/P$ is of order $a$, even the term $2XQ/a$ is of order $XP$, and both drop out as $X\to0$. The remaining equations contain no $X$. Their solution regular at $y=0$ continues outside the sphere as $y^\gamma$ plus a fixed multiple, depending on $a$ only, of the second solution $y^{-\gamma}$. Matching to the normalized point solution, which goes as $x^\gamma=X^\gamma y^\gamma$, fixes the amplitude as $X^\gamma$. The change of the integral is then

$$X^{2\gamma}\,X^{-1}\int_0^\infty\left[\tilde P\tilde Q-\tilde P_0\tilde Q_0\right]y^{-2}dy,$$

where the tilde marks the functions of $y$ and the index $0$ the point solution. The integral converges at small $y$ for $\gamma>\tfrac12$. At large $y$ the leading difference is the cross term $y^\gamma y^{-\gamma}y^{-2}$, which also converges. The admixture $y^{-\gamma}/y^\gamma$ has fallen to $X^{2\gamma}$ at $x\sim1$, so changes of energy and norm are smaller than the term above by a factor of order $X$. Therefore $\delta B/B\propto X^{2\gamma-1}$ at leading order in $X$. The dropped terms change the cross term by a relative amount of order $x$, which leaves $X^{2\gamma}\int dx/x$ between $x\sim X$ and $x\sim1$, so the first correction is of relative order $X\ln(1/X)$. For $Z=80$ the shooting solution at $X=10^{-4}$ and $5\times10^{-5}$ gives the exponent $0.6241$, against $2\gamma-1=0.6238$. The same admixture argument shows that the point limit selects the root $+\gamma$ in part (b) for any $\gamma>0$.

At leading order in $a$, $P=2x$ near the origin with or without the sphere, and the second equation reads $(xQ)'=-2a\,(e+u)\,x^2$. Subtracting the point case,

$$\delta(xQ)=2a\int_0^{x}\left(\frac1{t}-u(t)\right)t^2dt ,$$

where the integrand vanishes for $t>X$. Then $\delta\!\int PQ\,x^{-2}dx=2\int_0^\infty\delta(xQ)\,x^{-2}dx$. Exchanging the order of integration and using $\int_t^\infty x^{-2}dx=1/t$,

$$\delta\!\int\frac{PQ}{x^2}dx=4a\int_0^X(1-ut)\,dt=4aX\left(1-\frac34+\frac18\right)=\frac32\,aX .$$

Hence $\delta B=-\tfrac32X$ at leading order in $a$ and $X$. Since $B=1$ at this order in $a$, this is also the relative change $\delta B/B$, and it is used in that sense below.

Radii of $3$, $6$ and $7$ fm, which are rough nuclear sizes for these charges, give the following shooting results. The drop is relative to the point value of $B$.

| $Z$ | $X$ | $B$ (sphere) | drop |
|---|---|---|---|
| 6 | $3.4\times10^{-4}$ | 1.0024 | 0.052 % |
| 50 | $5.7\times10^{-3}$ | 1.22 | 1.8 % |
| 80 | $1.06\times10^{-2}$ | 1.79 | 9.4 % |

For $Z=6$ the estimate $\tfrac32\times3.402\times10^{-4}=0.051\,\%$ is close to the computed $0.052\,\%$. For $Z=80$ it gives $1.6\,\%$, far below $9.4\,\%$, mainly because the exponent is $0.62$ in place of $1$: the same coefficient $\tfrac32$ times $X^{2\gamma-1}$ gives $8.8\,\%$. The last digits of the table depend on the assumed radius and shape. For $Z=6$ a sphere of $3.18$ fm (rms radius $2.46$ fm) gives $B=1.0023$ and a drop of $0.055\,\%$. Fermi distributions with diffuseness $0.523$ fm and rms radii $2.46$, $4.64$ and $5.45$ fm give drops of $0.052\,\%$, $1.8\,\%$ and $9.3\,\%$. The spread of the magnetization over the nucleus is a further correction that is not included.

## Variation 2: where the enhancement arises

*Write $B$ as an integral over $x=Zr$ for the point nucleus and find the share of $B-1$ that comes from $x<0.1$.*

Insert (5) in $-PQ/(r^2Z^3\alpha)$ and use $dr=dx/Z$. The powers of $2Z$ combine as $(2Z)^{2\gamma+1}r^{2\gamma-2}=(2Z)^3(2x)^{2\gamma-2}$, and the prefactor is $8Z^3\cdot Z\alpha/(2\cdot Z^3\alpha\cdot Z)=4$:

$$B=\int_0^\infty w\,dx,\qquad w(x)=\frac{4\,(2x)^{2\gamma-2}e^{-2x}}{\Gamma(2\gamma+1)} .$$

For $\gamma=1$, $\Gamma(3)=2$ and $w=2e^{-2x}$, whose integral is one. With $t=2x$ the part inside $x_0$ is

$$B_{\rm in}=\frac2{\Gamma(2\gamma+1)}\int_0^{2x_0}t^{2\gamma-2}e^{-t}dt=B\,\mathcal P(2\gamma-1,\,2x_0),$$

where $\mathcal P(p,z)=\Gamma(p)^{-1}\int_0^zt^{p-1}e^{-t}dt$ is the regularized incomplete gamma function and $2\Gamma(2\gamma-1)/\Gamma(2\gamma+1)=B$ was used. The nonrelativistic counterpart is $1-e^{-2x_0}=0.18127$ for $x_0=0.1$.

The values of $B_{\rm in}$ are $0.18252$, $0.29921$ and $0.74871$ for $Z=6$, $50$ and $80$. The shares of $B-1$ are

$$\frac{0.18252-0.18127}{0.002883}\approx0.43,\qquad\frac{0.29921-0.18127}{0.245821}=0.480,\qquad\frac{0.74871-0.18127}{0.974425}=0.582 .$$

A region that holds $18\,\%$ of the nonrelativistic integral supplies somewhat less than half of the enhancement for the two lighter ions and somewhat more than half for $Z=80$. The reason is the ratio of the weights, $w/(2e^{-2x})=2(2x)^{2\gamma-2}/\Gamma(2\gamma+1)$, which increases monotonically toward the origin for $\gamma<1$. For $Z=80$ the $7$ fm sphere of Variation 1 extends to $X=0.0106$, about one tenth of this region, and so lies where the ratio is largest.

## Computed results

```
1/alpha = 137.035999; mu_N = 2.723085e-04 a.u.; 1 hartree = 27.21139 eV
angular coefficient = -1.333333; series coefficients 3/2, 17/8
critical Z = 118.68
decade ratio: Z=110 0.6416, Z=125 1.5149
nonrelativistic part inside x<0.1 = 0.18127
--- Z = 6
Z alpha = 0.043784; gamma = 0.999041; 2 gamma - 1 = 0.998082
E - c^2 = -18.0086 hartree; Q/P = -0.021903
R = -1.58077 bohr^-2; nonrel. R = -1.57623 bohr^-2
B formula = 1.002883; B shooting = 1.002883
series: to a^2 1.002876; to a^4 1.002883
part of B inside x<0.1 = 0.18252
A_F/g_I = 8.35246e-06 hartree = 2.27282e-04 eV
A/g_I = 8.37654e-06 hartree = 2.27937e-04 eV
A/(g_I |E - c^2|) = 4.65e-07
sphere 3 fm: X = 3.402e-04; B = 1.00236; drop = 0.052 %
--- Z = 50
Z alpha = 0.364868; gamma = 0.931059; 2 gamma - 1 = 0.862119
E - c^2 = -1294.6261 hartree; Q/P = -0.188947
R = -1136.4 bohr^-2; nonrel. R = -912.169 bohr^-2
B formula = 1.245821; B shooting = 1.245821
series: to a^2 1.199693; to a^4 1.237354
part of B inside x<0.1 = 0.29921
A_F/g_I = 4.83360e-03 hartree = 1.31529e-01 eV
A/g_I = 6.02180e-03 hartree = 1.63861e-01 eV
A/(g_I |E - c^2|) = 4.65e-06
sphere 6 fm: X = 5.669e-03; B = 1.22308; drop = 1.825 %
--- Z = 80
Z alpha = 0.583788; gamma = 0.811906; 2 gamma - 1 = 0.623812
E - c^2 = -3532.1921 hartree; Q/P = -0.322196
R = -7376.93 bohr^-2; nonrel. R = -3736.24 bohr^-2
B formula = 1.974425; B shooting = 1.974425
series: to a^2 1.511213; to a^4 1.758033
part of B inside x<0.1 = 0.74871
A_F/g_I = 1.97984e-02 hartree = 5.38742e-01 eV
A/g_I = 3.90905e-02 hartree = 1.06371e+00 eV
A/(g_I |E - c^2|) = 1.11e-05
sphere 7 fm: X = 1.058e-02; B = 1.78961; drop = 9.360 %
---
Z=80 share of B-1 from x<0.1 = 0.582
Z=80 finite-size exponent = 0.6241 (X = 1e-4 and 5e-5)
hydrogen: g_p = 5.585695; B = 1.0000799
hydrogen: A_F = 1421.16 MHz; A = 1421.27 MHz
```
